# Symmetrizing magnetization density and occupation matrices in noncollinear DFT+U

A noncollinear DFT+U calculation on a magnetic crystal can diagonalize the Hamiltonian at every point of the k mesh, or at one point of each symmetry star. In the pyrochlore model worked out below the choice is between 216 and 16 diagonalizations per iteration. The cheaper choice has a price. With the star representatives used there, the weighted sum over the 16 points gives four equivalent atoms four different charges, tilts their spins off the ordered directions, puts a net moment on a compensated magnet and lowers the Hubbard energy by 0.22 eV per cell. The reduced mesh yields the full-mesh magnetization density and occupation matrices only after a symmetrization step. That step has to rotate orbitals, rotate spinors, move matrices between atoms and apply time reversal, each with the right sign.

Hartree atomic units are used, except where an energy is explicitly quoted in eV.

## A two-atom chain by hand

Take a chain along \(x\) with period \(a\), atom A at \(x=0\) and atom B at \(x=a/2\). Each atom carries two real orbitals, \(p_x\) and \(p_y\). Besides the lattice translations there is one symmetry, \(g=\{C_{2x}|a/2\}\theta\): reverse time, rotate by \(\pi\) about \(x\), shift by \(a/2\). Its spatial part is \(\mathbf r\to R\mathbf r+\mathbf t\) with \(R=\mathrm{diag}(1,-1,-1)\). Applied twice it is the translation by \(a\), so modulo the lattice the group is \(\{E,g\}\).

A state is a two-component spinor \(\psi(\mathbf r)\). Time reversal is \(\theta\psi=T\psi^*\) with
\[T=-i\sigma_y=\begin{pmatrix}0&-1\\1&0\end{pmatrix},\qquad T^{\mathsf T}=T^{-1}=i\sigma_y,\qquad T^2=-1 .\]
A rotation by \(\varphi\) about \(\mathbf n\) acts on spin through \(U=\exp(-i\varphi\,\mathbf n\cdot\boldsymbol\sigma/2)=\cos\frac\varphi2-i\sin\frac\varphi2\,\mathbf n\cdot\boldsymbol\sigma\), which here is \(U=-i\sigma_x\). Since \(\sigma_x\sigma_y=i\sigma_z\), the product is \(UT=(-i\sigma_x)(-i\sigma_y)=-i\sigma_z\), and
\[(g\psi)(\mathbf r)=-i\sigma_z\,\psi^*\!\big(R^{-1}(\mathbf r-\mathbf t)\big).\]

### Wave vector

Let \(\psi(\mathbf r+a\hat{\mathbf x})=e^{ika}\psi(\mathbf r)\). The rotation leaves \(\hat{\mathbf x}\) alone, so shifting the argument of \(g\psi\) by \(a\) multiplies \(\psi^*\) by \(e^{-ika}\). The state \(g\psi\) has wave vector \(-k\) and the same energy. On the mesh \(\{k,-k\}\) it is enough to solve at \(k\) with weight 1.

### Magnetization

With occupations \(f\), the local spin density matrix is \(\rho(\mathbf r)=\sum f\,\psi\psi^\dagger=\tfrac12(n+\mathbf m\cdot\boldsymbol\sigma)\), so that \(n=\mathrm{tr}\rho\) and \(m_k=\mathrm{tr}(\rho\sigma_k)=\sum f\psi^\dagger\sigma_k\psi\). Here \(\mathbf m\) is the spin density, up minus down electrons per volume; the magnetic moment has the opposite sign and transforms in the same way. The transformed states give
\[\rho'(\mathbf r)=(-i\sigma_z)\,\rho^*\,(i\sigma_z)=\sigma_z\,\rho^*\big(R^{-1}(\mathbf r-\mathbf t)\big)\,\sigma_z .\]
The numbers \(n,m_k\) are real, so the conjugation acts on the Pauli matrices only. Then \(\sigma_z\sigma_x^*\sigma_z=-\sigma_x\), \(\sigma_z\sigma_y^*\sigma_z=\sigma_z(-\sigma_y)\sigma_z=+\sigma_y\) and \(\sigma_z\sigma_z^*\sigma_z=+\sigma_z\). The vector goes to \((-m_x,m_y,m_z)=-R\mathbf m\): the rotation, and one overall sign from time reversal. A spin \((u,v,w)\) on A requires \((-u,v,w)\) on B, a canted arrangement.

For the dependence on \(x\), averaged over \(y\) and \(z\), write \(\mathbf m(x)=\sum_h\mathbf m(h)e^{2\pi ihx/a}\). Replacing \(x\) by \(x-a/2\) multiplies each term by \((-1)^h\), so \((g\mathbf m)(h)=-R\,\mathbf m(h)(-1)^h\). The index \(h\) is not reversed and the coefficient is not conjugated, although \(k\) went to \(-k\). The conjugation was used up in the sign of the Pauli matrices. The average \(\tfrac12(\mathbf m+g\mathbf m)\) keeps \(m_x\) at odd \(h\), and \(m_y\), \(m_z\), \(n\) at even \(h\).

### Occupation matrix

Project on the orbitals of atom \(I\): \(p^I_{m\sigma}=\int\phi_m(\mathbf r-\boldsymbol\tau_I)\psi_\sigma(\mathbf r)\,d^3r\), and \(N^I=\sum f\,p^Ip^{I\dagger}\). This is \(N^I_{m\sigma,m'\sigma'}=\langle\phi^I_{m\sigma}|\hat\rho|\phi^I_{m'\sigma'}\rangle\), and a local observable has the mean \(\mathrm{tr}(N^IO)\). To project \(g\psi\) on B, substitute \(\mathbf r=R\mathbf r'+\mathbf t\). The orbital becomes \(\phi_m(R\mathbf r')\), centred on A, with \(p_x\to p_x\) and \(p_y\to-p_y\). With \(D=\mathrm{diag}(1,-1)\) and real orbitals,
\[p'^B=(D\otimes-i\sigma_z)\,p^{A*},\qquad N'^B=(D\otimes\sigma_z)\,N^{A*}\,(D\otimes\sigma_z).\]
Projecting on A instead leads to the B atom of the neighbouring cell. That multiplies \(p\) by a Bloch phase, which drops out of \(pp^\dagger\).

Now the conjugation matters, because orbital matrices are complex. The spin trace of \(N^A\) is a Hermitian \(2\times2\) matrix, and conjugation followed by \(D\) gives
\[N_0^A=\begin{pmatrix}\alpha&b-ic\\ b+ic&\delta\end{pmatrix}\ \to\ \begin{pmatrix}\alpha&b+ic\\ b-ic&\delta\end{pmatrix}\ \to\ N_0'^B=\begin{pmatrix}\alpha&-b-ic\\ -b+ic&\delta\end{pmatrix}.\]
From \(L_z=-i(x\partial_y-y\partial_x)\) follow \(L_zx=iy\) and \(L_zy=-ix\), so \(\langle p_x|L_z|p_y\rangle=-i\) and \(\langle L_z\rangle=(b-ic)(i)+(b+ic)(-i)=2c\). The real part \(b\), which tilts the charge lobe in the \(xy\) plane, changes sign from A to B. The orbital moment \(2c\) keeps its sign, as the \(z\) component of the spin did. A rule that reversed the spin but left the orbital matrix unconjugated would give \(c\to-c\), an orbital moment on B opposite to the true one.

### The average

The sum over \(k\) alone gives raw matrices \(N^A_k,N^B_k\). The missing point contributes \(N_{-k}=gN_k\), so the full-mesh result on B is \(\tfrac12\big(N^B_k+(D\otimes\sigma_z)N_k^{A*}(D\otimes\sigma_z)\big)\), and likewise on A. The two Hermitian \(4\times4\) matrices hold 32 real numbers; after averaging, A is free and B follows, which leaves 16. A group of order two cannot tell \(g\) from \(g^{-1}\) and a chain has no oblique axes, so those two conventions have to be fixed in the general case.

## The general operation

An element is \(g=\{R|\mathbf t\}\) with \(\varepsilon=+1\) or \(g=\{R|\mathbf t\}\theta\) with \(\varepsilon=-1\) (primed). The group \(G\) is taken modulo the lattice of the magnetic cell, so an antitranslation \(\{E|\mathbf t\}\theta\) is an ordinary element of \(G\). The action is
\[(g\psi)(\mathbf r)=U\,[T K]\,\psi\big(R^{-1}(\mathbf r-\mathbf t)\big),\]
where the bracket, with \(K\) the complex conjugation, is present for primed elements. \(U\) belongs to the proper rotation \(\tilde R=(\det R)R\). Inversion leaves \(\mathbf L=\mathbf r\times\mathbf p\) unchanged, and for \(\mathbf L\cdot\mathbf S\) to be invariant it must leave the spin unchanged too.

### Two spin identities

The first is \(U^\dagger\sigma_iU=\sum_j\tilde R_{ij}\sigma_j\). Choose \(z\) along the axis. \(\sigma_z\) commutes with \(U\). \(\sigma_x\) and \(\sigma_y\) anticommute with \(\sigma_z\), so \(\sigma_xU=U^\dagger\sigma_x\) and
\[U^\dagger\sigma_xU=(U^\dagger)^2\sigma_x=(\cos\varphi+i\sin\varphi\,\sigma_z)\sigma_x=\cos\varphi\,\sigma_x-\sin\varphi\,\sigma_y,\]
using \(\sigma_z\sigma_x=i\sigma_y\). With \(\sigma_z\sigma_y=-i\sigma_x\) the same steps give \(U^\dagger\sigma_yU=\sin\varphi\,\sigma_x+\cos\varphi\,\sigma_y\). These are the rows of the counterclockwise rotation matrix.

The second is \(T\sigma_k^*T^{\mathsf T}=\sigma_y\sigma_k^*\sigma_y=-\sigma_k\). For \(k=x,z\) the matrix is real and anticommutes with \(\sigma_y\); for \(k=y\) the sign comes from \(\sigma_y^*=-\sigma_y\). It follows that \(TU^*T^{\mathsf T}=\cos\frac\varphi2+i\sin\frac\varphi2\,\mathbf n\cdot(-\boldsymbol\sigma)=U\): time reversal commutes with spin rotation.

### Density

Time reversal gives \(\rho\to T\rho^*T^{\mathsf T}=\tfrac12(n-\mathbf m\cdot\boldsymbol\sigma)\). The rotation gives \(m_i'=\mathrm{tr}(U\rho U^\dagger\sigma_i)=\mathrm{tr}(\rho\,U^\dagger\sigma_iU)=\sum_j\tilde R_{ij}m_j\). Together,
\[(g\mathbf m)(\mathbf r)=\varepsilon\,\det R\;R\,\mathbf m\big(R^{-1}(\mathbf r-\mathbf t)\big),\qquad (gn)(\mathbf r)=n\big(R^{-1}(\mathbf r-\mathbf t)\big).\]
Let the columns of \(A\) be the lattice vectors, \(\mathbf r=A\mathbf x\), and \(R=AWA^{-1}\) with \(W\) an integer matrix; from here \(\mathbf t\) is in crystal coordinates. The components of \(\mathbf m\) stay Cartesian. Insert \(\mathbf m(\mathbf x)=\sum_{\mathbf h'}\mathbf m(\mathbf h')e^{2\pi i\mathbf h'\cdot\mathbf x}\) at the argument \(W^{-1}(\mathbf x-\mathbf t)\). The exponent is \(\mathbf h'\cdot W^{-1}(\mathbf x-\mathbf t)=(W^{-\mathsf T}\mathbf h')\cdot(\mathbf x-\mathbf t)\). Naming \(\mathbf h=W^{-\mathsf T}\mathbf h'\), so that \(\mathbf h'=W^{\mathsf T}\mathbf h\), and reading off the coefficient of \(e^{2\pi i\mathbf h\cdot\mathbf x}\),
\[(g\mathbf m)(\mathbf h)=\varepsilon\,\det R\;R\,\mathbf m(W^{\mathsf T}\mathbf h)\,e^{-2\pi i\mathbf h\cdot\mathbf t}.\]
\(W^{\mathsf T}\mathbf h\) is the index of \(R^{-1}\mathbf G\), which has the length of \(\mathbf G\), so a sphere of reciprocal vectors is closed under the map while the FFT box in general is not. On the sphere the law is exact for any \(\mathbf t\), provided the coefficients are true Fourier coefficients. If the grid of \(N_g\) points per axis aliases \(\mathbf h\) with \(\mathbf h+N_g\mathbf l\), the two need the same phase, which holds for every \(\mathbf l\) only when \(N_g\mathbf t\) is integer.

### Occupation matrices

Let \(R\boldsymbol\tau_I+\mathbf t\) be the atom \(gI\) in the cell \(\mathbf L\). For real orbitals define \(D\) by \(Y_m(R^{-1}\hat{\mathbf r})=\sum_{m'}Y_{m'}(\hat{\mathbf r})D_{m'm}(R)\). For a d shell \(Y_m\propto\mathbf r^{\mathsf T}Q_m\mathbf r\) with symmetric traceless \(Q_m\) and \(\mathrm{tr}(Q_mQ_{m'})=\delta_{mm'}\). Then \(Y_m(R^{-1}\mathbf r)\propto\mathbf r^{\mathsf T}RQ_mR^{\mathsf T}\mathbf r\), and expanding the symmetric traceless matrix \(RQ_mR^{\mathsf T}\) in the basis gives
\[D_{m'm}=\mathrm{tr}(Q_{m'}RQ_mR^{\mathsf T}),\]
a real orthogonal matrix, equal to \(\exp(-i\varphi\,\mathbf n\cdot\mathbf L)\). For a general \(l\) an improper \(R\) adds the factor \((-1)^l\).

For unitary \(g\), and \(b=(m,\sigma)\), the moved orbital is \(\phi_m(R^{-1}(\mathbf r-\mathbf t)-\boldsymbol\tau_I)=\phi_m(R^{-1}(\mathbf r-\boldsymbol\tau_{gI}-\mathbf L))\), so \(g\phi^I_b=\sum_a\phi_a^{gI,\mathbf L}V_{ab}\) with \(V=D\otimes U\). Unitarity gives \(p^I_b=\langle g\phi^I_b|g\psi\rangle=\sum_aV^*_{ab}\,p'^{gI,\mathbf L}_a\), that is \(p'^{gI,\mathbf L}=Vp^I\). Shifting the integration variable by \(\mathbf L\) shows \(p'^{gI,\mathbf L}=e^{i\mathbf k'\cdot\mathbf L}p'^{gI}\), with \(\mathbf k'\) the wave vector of \(g\psi\). For \(\theta\) alone, real orbitals give \(p\to Tp^*\), with \(T\) now short for \(1\otimes T\), and \(pp^\dagger\to Tp^*p^{\mathsf T}T^{\mathsf T}\). Hence
\[(gN)^{gI}=V N^I V^\dagger\ \ (\varepsilon=+1),\qquad (gN)^{gI}=V\,T N^{I*}T^{\mathsf T}\,V^\dagger\ \ (\varepsilon=-1).\]
The matrix of atom \(I\) is delivered to atom \(gI\). Three phases cancel. The Bloch phase cancels between the amplitude and its conjugate. The parity \((-1)^l\) and the sign of \(U\), which is fixed only up to \(\pm1\) because \(\varphi\to\varphi+2\pi\) reverses it, cancel between \(V\) and \(V^\dagger\). No double-group bookkeeping is needed.

Write \(N=\tfrac12(N_0\otimes1+\sum_kN_k\otimes\sigma_k)\) with Hermitian orbital matrices. The second identity gives \(N_0\to N_0^*\) and \(N_k\to-N_k^*\) under \(\theta\). The real symmetric part of \(N_0\) (charge) and the imaginary antisymmetric parts of \(N_k\) are even. The imaginary part of \(N_0\) and the real parts of \(N_k\) (spin) are odd. \(\mathbf L\) is imaginary and antisymmetric in a real basis, so \(\langle\mathbf L\rangle\) reads the imaginary part of \(N_0\) and is odd, while \(\langle\mathbf L\cdot\mathbf S\rangle=\tfrac12\sum_k\mathrm{tr}(N_kL_k)\) reads the imaginary parts of \(N_k\) and is even. Time reversal therefore does not remove the \(N_k\): in a nonmagnetic crystal they are purely imaginary, and nonzero wherever \(\langle\mathbf L\cdot\mathbf S\rangle\neq0\).

These laws assume that \(G\) carries the projectors into each other: the same radial function and the same real harmonics in the global frame on equivalent atoms. If atom \(I\) uses a rotated real basis given by the columns of an orthogonal \(O_I\), the amplitudes are \(O_I^{\mathsf T}p\), and \(D\) becomes \(O_{gI}^{\mathsf T}DO_I\). With complex harmonics, \(Y_{lm}^*=(-1)^mY_{l,-m}\) adds an orbital factor to \(T\). Projectors whose span is not mapped onto the span at \(gI\) have no such law.

## Why the average equals the full sum

Assume that \(H\) commutes with every \(g\), that occupations are a function \(f\) of the energy alone, and that the mesh is mapped onto itself. For a lattice vector \(\mathbf L\), \((g\psi)(\mathbf r+\mathbf L)\) contains \(\psi\) shifted by \(R^{-1}\mathbf L\), which gives \(e^{i\mathbf k\cdot R^{-1}\mathbf L}=e^{iR\mathbf k\cdot\mathbf L}\), conjugated if \(g\) is primed. So \(g\mathbf k=\varepsilon R\mathbf k\). In crystal coordinates \(\mathbf k\cdot\mathbf L=2\pi\boldsymbol\kappa\cdot\mathbf l\) and \(R^{-1}\mathbf L\) has index \(W^{-1}\mathbf l\), so \(\boldsymbol\kappa\to\varepsilon W^{-\mathsf T}\boldsymbol\kappa\) modulo integers.

Let \(F_{\mathbf k}\) be the contribution of \(\mathbf k\) to \(n\), \(\mathbf m\) or \(N\). The states \(g\psi_{\mathbf k}\) are a complete set of eigenstates at \(g\mathbf k\) with the same energies, and since degenerate states carry the same \(f\), the choice of basis within a multiplet does not matter. Therefore \(F_{g\mathbf k}=gF_{\mathbf k}\). Define \(P=|G|^{-1}\sum_gg\). The elements that send \(\mathbf k\) to a given member of its star \(S(\mathbf k)\) form a coset of the subgroup that fixes \(\mathbf k\), so each member is reached \(|G|/|S|\) times, and
\[PF_{\mathbf k}=\frac1{|G|}\sum_gF_{g\mathbf k}=\frac1{|S(\mathbf k)|}\sum_{\mathbf k'\in S(\mathbf k)}F_{\mathbf k'} .\]
Multiply by \(w_{\mathbf k}=|S(\mathbf k)|/N_k\) and sum over one representative per star:
\[P\sum_{\mathbf k\in\mathrm{irr}}w_{\mathbf k}F_{\mathbf k}=\frac1{N_k}\sum_{\mathbf k'}F_{\mathbf k'} .\]

Each assumption can fail. If a degenerate multiplet is cut by fixed integer occupations, \(F_{g\mathbf k}\) need not equal \(gF_{\mathbf k}\), and \(P\) returns the average over the images of that choice. If the mesh is not invariant, as a shifted mesh may be, \(P\) yields a sum over the larger set of all images, and the weights \(|S(\mathbf k)|/N_k\) then add up to more than one. If the stars are built with operations that \(P\) does not contain, weights in general land on the wrong points. In a self-consistent loop a symmetric input gives a symmetric \(H\), so the state can never leave \(G\): a canting or an orbital order that breaks \(G\) is projected out even when it would lower the energy. Only quantities that are sums of contributions from each \(\mathbf k\) may be treated this way; a nonlinear function of the summed \(n\), \(\mathbf m\) or \(N\) is evaluated after \(P\).

## The projector

The maps \(g\) multiply like the group. \(D\) is a representation, \(U(g_1)U(g_2)=\pm U(g_1g_2)\) and \(T^2=-1\) contribute signs that cancel, \(T\,(\cdot)^*T^{\mathsf T}\) commutes with \(V\) because \(D\) is real and \(TU^*T^{\mathsf T}=U\), and lattice translations act trivially. As \(g_2\) runs over \(G\) so does \(g_1g_2\), which gives \(g_1P=P\) and \(P^2=P\). Primed elements are antilinear, so \(P\) is linear over the reals only, and the natural space is that of sets of Hermitian matrices with \((X,Y)=\sum_I\mathrm{tr}(X^IY^I)\). Each \(g\) preserves this product, so its transpose is \(g^{-1}\), and summing gives \(P^{\mathsf T}=P\): an orthogonal projector.

Each \(g\) permutes the atoms and keeps the eigenvalues of each matrix, so \(\sum_I\mathrm{tr}N^I\) is conserved. For a unit vector \(v\), \(v^\dagger(PN)^Iv\) is an average of numbers in \([0,1]\) if the raw eigenvalues lie there, so the symmetrized eigenvalues do as well. For the Dudarev energy \(E_U=\tfrac U2\sum_I\mathrm{tr}(N^I-N^IN^I)\), with one \(U\) on equivalent atoms, the linear term is conserved and orthogonality gives \(\|N\|^2=\|PN\|^2+\|N-PN\|^2\). Therefore
\[E_U(PN)-E_U(N)=\tfrac U2\,\|N-PN\|^2\ \ge0\quad(U>0).\]
For \(U>0\), evaluating \(E_U\) on raw matrices gives too low a value unless they are already symmetric.

The number of free real parameters is the rank of \(P\), which for a projector is its trace, \(|G|^{-1}\sum_g\mathrm{tr}\,g\). Only atoms with \(gI=I\) contribute to the trace. A real basis of Hermitian matrices is also a complex basis of all matrices, so the trace can be taken on the complex-linear extension, as the sum of the coefficients of \(X_{ij}\) in the \((i,j)\) output element. For \(X\to VXV^\dagger\) this is \(\sum_{ij}V_{ii}V^*_{jj}=|\mathrm{tr}V|^2\). For a primed element use \(X^*=X^{\mathsf T}\) and \(\tilde V=VT\). The element \((\tilde VX^{\mathsf T}\tilde V^\dagger)_{ij}=\sum_{kl}\tilde V_{ik}X_{lk}\tilde V^*_{jl}\) contains \(X_{ij}\) at \(l=i\), \(k=j\), so the trace is \(\mathrm{tr}(\tilde V\tilde V^*)\). Now \(\tilde V\tilde V^*=VTV^*T=V\,(TV^*T^{\mathsf T})\,T^2=-V^2\). With \(\chi_l(\varphi)=\sum_{m=-l}^l\cos m\varphi\) and \(\mathrm{tr}U=2\cos\frac\varphi2\),
\[\chi(g)=\big[\chi_l(\varphi)\,2\cos\tfrac\varphi2\big]^2\ \ (\varepsilon=+1),\qquad \chi(g)=-\chi_l(2\varphi)\,2\cos\varphi\ \ (\varepsilon=-1),\]
and the count is \(|G|^{-1}\sum_gn_{\rm fix}(g)\chi(g)\), with \(n_{\rm fix}\) the number of fixed atoms.

The transformation laws for the density and the occupation matrices are now fixed, and the group average of the weighted irreducible sum equals the full-mesh sum when \(H\) commutes with the group, occupations depend on energy alone and the mesh is invariant. What remains is to set out the algorithm, test it numerically on a pyrochlore model and see what each fault in the symmetrization does.
